# Spin-flip response: Fock coupling and the noncollinear spin-density kernel: test program

The molecular numbers use the small basis 6-31G, so they illustrate the point and are not converged values.

```python
# Result under test: spin-flip linear response of a collinear Kohn-Sham state.
#   Collinear semilocal functional: kernel = -c (ik|ab), c = Fock fraction.
#   Functional of n and |m|: kernel gains f = (v_a - v_b)/(rho_a - rho_b),
#   with v_a, v_b the semilocal spin potentials and m = rho_a - rho_b.
#   For a gradient functional this needs m without nodes: f generally diverges there.
# M is the quadratic form of the energy in spin-mixing orbital rotations z;
# excitation energies w obey M z = w eta z, eta = +1 (alpha->beta), -1 (reverse).
# Atomic units inside; energies of the main results are printed in eV.
import numpy as np
from scipy.linalg import expm, block_diag
from scipy.integrate import simpson
from scipy.constants import physical_constants
from pyscf import gto, scf, dft

EV = physical_constants['Hartree energy in eV'][0]
LDA = 'SLATER,VWN'


def local_xc(code, ra, rb):
    """Energy per volume and spin potentials of a local functional."""
    if code is None:
        zero = np.zeros_like(ra)
        return zero, zero, zero
    exc, vxc = dft.libxc.eval_xc(code, np.array([ra, rb]), spin=1, deriv=1)[:2]
    return exc * (ra + rb), vxc[0][:, 0], vxc[0][:, 1]


# ---------- local kernel from eigenvalues of the 2x2 spin-density matrix ----------
ra0, rb0 = 0.2, 0.1


def matrix_energy(offdiag):
    low, high = np.linalg.eigvalsh(np.array([[ra0, offdiag],
                                             [np.conj(offdiag), rb0]]))
    return local_xc(LDA, np.array([high]), np.array([low]))[0][0]


_, va0, vb0 = local_xc(LDA, np.array([ra0]), np.array([rb0]))
f_point = (va0[0] - vb0[0]) / (ra0 - rb0)
step = 2e-4
for phase in (1.0, 1j, np.exp(0.6j)):
    f_numeric = (matrix_energy(step * phase) + matrix_energy(-step * phase)
                 - 2 * matrix_energy(0.0)) / (2 * step**2)
    assert abs(f_numeric / f_point - 1) < 1e-4
print(f"Local point rho_a, rho_b: {ra0:.2f}, {rb0:.2f} bohr^-3")
print(f"v_a, v_b there: {va0[0]:.5f}, {vb0[0]:.5f} hartree")
print(f"f from ratio: {f_point:.5f} hartree bohr^3")
print(f"f from energy differences: {f_numeric:.5f} hartree bohr^3")

ra1, rb1 = np.array([0.15005]), np.array([0.14995])
_, va1, vb1 = local_xc(LDA, ra1, rb1)
f_small = ((va1 - vb1) / (ra1 - rb1))[0]
fxc = dft.libxc.eval_xc(LDA, np.array([[0.15], [0.15]]), spin=1, deriv=2)[2][0]
f_limit = fxc[0, 0] - fxc[0, 1]
assert abs(f_small / f_limit - 1) < 1e-4
print(f"Small-m ratio, limit (n=0.30): {f_small:.5f}, {f_limit:.5f} hartree bohr^3")

# ---------- gradient functional: radial PBE model ----------
r = np.linspace(0.02, 6.0, 6001)


def pbe(ra, dra, rb, drb):
    rho = np.zeros((2, 4, r.size))
    rho[0, 0], rho[0, 1], rho[1, 0], rho[1, 1] = ra, dra, rb, drb
    exc, vxc = dft.libxc.eval_xc('PBE,PBE', rho, spin=1, deriv=1)[:2]
    vrho, vsig = vxc[0], vxc[1]
    flux_a = 2 * vsig[:, 0] * dra + vsig[:, 1] * drb
    flux_b = 2 * vsig[:, 2] * drb + vsig[:, 1] * dra
    div = np.gradient(r**2 * (flux_a - flux_b), r, edge_order=2) / r**2
    energy = simpson(4 * np.pi * r**2 * exc * (ra + rb), x=r)
    return energy, vrho[:, 0] - vrho[:, 1] - div


ga, gb = 0.4 * np.exp(-1.4 * r), 0.2 * np.exp(-1.8 * r)
dga, dgb = -1.4 * ga, -1.8 * gb
n_r, dn_r, m_r, dm_r = ga + gb, dga + dgb, ga - gb, dga - dgb
mx = 0.1 * np.exp(-2 * (r - 1.5)**2)
dmx = -4 * (r - 1.5) * mx


def tilted_pbe(t):
    s = np.sqrt(m_r**2 + (t * mx)**2)
    ds = (m_r * dm_r + t**2 * mx * dmx) / s
    return pbe((n_r + s) / 2, (dn_r + ds) / 2, (n_r - s) / 2, (dn_r - ds) / 2)[0]


t_pbe = 0.005
pbe_numeric = (tilted_pbe(t_pbe) - tilted_pbe(0.0)) / t_pbe**2
dv_pbe = pbe(ga, dga, gb, dgb)[1]
pbe_formula = simpson(4 * np.pi * r**2 * dv_pbe / m_r * (mx / 2)**2, x=r)
assert abs(pbe_numeric / pbe_formula - 1) < 2e-3
print(f"PBE model, second-order energy, direct: {pbe_numeric:.6f} hartree")
print(f"PBE model, second-order energy, ratio: {pbe_formula:.6f} hartree")

na_r, nb_r = 0.4 * np.exp(-1.8 * r), 0.2 * np.exp(-1.2 * r)
r_node = np.log(2.0) / 0.6
dv_node = np.interp(r_node, r, pbe(na_r, -1.8 * na_r, nb_r, -1.2 * nb_r)[1])
assert abs(dv_node) > 1e-3
print(f"PBE v_a-v_b at a node of m (r={r_node:.3f} bohr): {dv_node:.5f} hartree")

# ---------- triplet water ----------
geometry = 'O; H 1 0.96; H 1 0.96 2 104.5'
mol = gto.M(atom=geometry, basis='6-31g', spin=2, verbose=0)
mol_singlet = gto.M(atom=geometry, basis='6-31g', spin=0, verbose=0)
nao = mol.nao_nr()
na, nb = mol.nelec
S = mol.intor('int1e_ovlp')
hcore = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
eri = mol.intor('int2e')
coulomb = eri.reshape(nao**2, nao**2)
exchange = eri.transpose(0, 2, 1, 3).reshape(nao**2, nao**2)
grids = dft.gen_grid.Grids(mol)
grids.level = 1
grids.build(with_non0tab=True)
ao = dft.numint.eval_ao(mol, grids.coords)
weights = grids.weights


def on_grid(P):
    return np.einsum('gi,gi->g', ao @ P, ao)


def determinant_energy(Paa, Pab, Pbb, c, code, noncollinear):
    """Electronic energy of a spin-mixed determinant, from the definition."""
    P = (Paa + Pbb).ravel()
    a, b, ab = Paa.ravel(), Pbb.ravel(), Pab.ravel()
    e = hcore.ravel() @ P + 0.5 * P @ coulomb @ P
    e -= 0.5 * c * (a @ exchange @ a + b @ exchange @ b + 2 * ab @ exchange @ ab)
    if code is not None:
        ra, rb = on_grid(Paa), on_grid(Pbb)
        if noncollinear:
            n, s = ra + rb, np.sqrt((ra - rb)**2 + 4 * on_grid(Pab)**2)
            ra, rb = (n + s) / 2, np.maximum((n - s) / 2, 0.0)
        e += weights @ local_xc(code, ra, rb)[0]
    return e


def converge(mf, dm=None):
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-12, 1e-7, 200
    mf.kernel(dm)
    if not mf.converged:
        mf = mf.newton()
        mf.conv_tol, mf.conv_tol_grad = 1e-12, 1e-7
        mf.kernel(mf.mo_coeff, mf.mo_occ)
    assert mf.converged
    return mf


def lowest_roots(M, eta):
    w, V = np.linalg.eig(eta[:, None] * M)
    norm = np.einsum('pk,p,pk->k', V.conj(), eta, V).real
    keep = (norm > 1e-8) & (abs(w.imag) < 1e-7)
    return np.sort(w.real[keep]), abs(w.imag).max()


print("H2O: O-H 0.96 angstrom, angle 104.5 degree, 6-31G, triplet reference")
print(f"Basis functions, N_alpha, N_beta: {nao}, {na}, {nb}")
rng = np.random.default_rng(7)
dm_guess = None
for c in (1.0, 0.5, 0.25, 0.0):
    if c == 1.0:
        code, name = None, 'Hartree-Fock'
        mf, mf0 = scf.UHF(mol), scf.RHF(mol_singlet)
    else:
        code, name = f'{1 - c}*SLATER,VWN', f'c={c:.2f}'
        mf, mf0 = dft.UKS(mol), dft.RKS(mol_singlet)
        mf.xc = mf0.xc = f'{c}*HF + {1 - c}*SLATER, VWN'
        mf.grids = mf0.grids = grids
    mf, mf0 = converge(mf, dm_guess), converge(mf0)
    dm_guess = mf.make_rdm1()
    Ca, Cb = mf.mo_coeff
    ea, eb = mf.mo_energy
    Pa, Pb = Ca[:, :na] @ Ca[:, :na].T, Cb[:, :nb] @ Cb[:, :nb].T

    pairs = [(i, a) for i in range(na) for a in range(nb, nao)]
    nx = len(pairs)
    pairs += [(b, j) for j in range(nb) for b in range(na, nao)]
    left, right = np.array(pairs).T
    eta = np.where(np.arange(len(pairs)) < nx, 1.0, -1.0)
    gaps = eta * (eb[right] - ea[left])
    T = np.einsum('mp,np->pmn', Ca[:, left], Cb[:, right]).reshape(len(pairs), -1)
    fock_integrals = T @ exchange @ T.T
    ra, rb = on_grid(Pa), on_grid(Pb)
    _, va, vb = local_xc(code, ra, rb)
    m = ra - rb
    safe = abs(m) > 1e-13
    f = np.where(safe, (va - vb) / np.where(safe, m, 1.0), 0.0)
    R = (ao @ Ca)[:, left] * (ao @ Cb)[:, right]
    kernel = R.T @ (R * (weights * f)[:, None])
    M_col = np.diag(gaps) - c * fock_integrals
    M_non = M_col + kernel

    C_all = block_diag(Ca, Cb)
    occupied = list(range(na)) + [nao + j for j in range(nb)]

    def curvature(z, noncollinear, t=0.01):
        """Half the second derivative of the energy along rotation z."""
        X = np.zeros((2 * nao, 2 * nao))
        for amp, p, q, sign in zip(z, left, right, eta):
            if sign > 0:
                X[nao + q, p] = amp
            else:
                X[p, nao + q] = amp
        values = []
        for k in (-2, -1, 0, 1, 2):
            occ = C_all @ expm(k * t * (X - X.T))[:, occupied]
            P = occ @ occ.T
            values.append(determinant_energy(P[:nao, :nao], P[:nao, nao:],
                                             P[nao:, nao:], c, code, noncollinear))
        return np.dot([-1, 16, -30, 16, -1], values) / (24 * t**2)

    z = rng.normal(size=len(pairs))
    z /= np.linalg.norm(z)
    assert abs(curvature(z, False) - z @ M_col @ z) < 1e-4
    assert abs(curvature(z, True) - z @ M_non @ z) < 1e-4

    # Global spin rotation: zero mode and finite-angle invariance
    O = Ca.T @ S @ Cb
    z0 = eta * O[left, right]
    assert abs(z0 @ (eta * z0) - (na - nb)) < 1e-8
    assert np.linalg.norm(M_non @ z0) < 1e-5
    cost = z0 @ M_col @ z0 / (na - nb)
    cost_grid = -weights @ ((va - vb) * m) / (na - nb)
    assert abs(cost - cost_grid) < 1e-5
    co, si = np.cos(0.7), np.sin(0.7)
    turned = (co**2 * Pa + si**2 * Pb, co * si * (Pa - Pb), si**2 * Pa + co**2 * Pb)
    start = (Pa, 0 * Pa, Pb)
    change = [determinant_energy(*turned, c, code, k)
              - determinant_energy(*start, c, code, k) for k in (False, True)]
    assert abs(change[1]) < 1e-8
    assert (abs(change[0]) < 1e-8) if code is None else (change[0] > 1e-3)

    roots_col, imag_col = lowest_roots(M_col, eta)
    roots_non, imag_non = lowest_roots(M_non, eta)
    zero_root = roots_non[np.argmin(abs(roots_non))]
    assert abs(zero_root) < 1e-5
    tda = np.linalg.eigvalsh(M_non[:nx, :nx])
    tda_zero = tda[np.argmin(abs(tda))]
    if c == 0.0:
        assert np.allclose(roots_col, np.sort(gaps[:nx]), atol=1e-9)

    print(f"[{name}] <S^2> of reference: {mf.spin_square()[0]:.4f}")
    print("  collinear roots: " + ", ".join(f"{x * EV:.3f}" for x in roots_col[:3]) + " eV")
    print("  noncollinear roots: "
          + ", ".join(f"{x * EV + 0.0:.3f}" for x in roots_non[:3]) + " eV")
    print(f"  zero mode, full / Tamm-Dancoff: {abs(zero_root) * EV:.1e} / {tda_zero * EV:.4f} eV")
    print(f"  false rotation cost, collinear: {cost * EV:.4f} eV")
    print(f"  E(singlet)-E(triplet), self-consistent: {(mf0.e_tot - mf.e_tot) * EV:.3f} eV")
    print(f"  largest imaginary part of any root: {max(imag_col, imag_non) * EV:.1e} eV")

    # Coupling of the two flips within the singly occupied orbitals
    if c in (0.5, 0.0):
        in_beta = (O[:na, :nb]**2).sum(axis=1)
        units, index = [], []
        for i in np.argsort(in_beta)[:2]:
            a = nb + int(np.argmax(abs(O[i, nb:])))
            p = pairs.index((int(i), a))
            unit = np.zeros(len(pairs))
            unit[p] = np.sign(O[i, a])
            units.append(unit)
            index.append(p)
        u, v = units
        direct = [(curvature(u + v, k) - curvature(u - v, k)) / 4 for k in (False, True)]
        fock_part, kernel_part = -c * (u @ fock_integrals @ v), u @ kernel @ v
        assert abs(direct[0] - fock_part) < 2e-5
        assert abs(direct[1] - fock_part - kernel_part) < 2e-5
        assert abs(kernel_part) > 1e-3 and (c == 0.0 or abs(fock_part) > 1e-3)
        print(f"  two-pair gaps: {gaps[index[0]] * EV:.3f}, {gaps[index[1]] * EV:.3f} eV")
        print(f"  coupling, Fock / kernel part: {fock_part * EV:.4f} / {kernel_part * EV:.4f} eV")
        print(f"  coupling from energies, col / noncol: {direct[0] * EV:.4f} / {direct[1] * EV:.4f} eV")

print("all assertions hold")
```

Output:

```
Local point rho_a, rho_b: 0.20, 0.10 bohr^-3
v_a, v_b there: -0.78335, -0.66170 hartree
f from ratio: -1.21652 hartree bohr^3
f from energy differences: -1.21652 hartree bohr^3
Small-m ratio, limit (n=0.30): -1.19290, -1.19290 hartree bohr^3
PBE model, second-order energy, direct: -0.291577 hartree
PBE model, second-order energy, ratio: -0.291574 hartree
PBE v_a-v_b at a node of m (r=1.155 bohr): -0.00166 hartree
H2O: O-H 0.96 angstrom, angle 104.5 degree, 6-31G, triplet reference
Basis functions, N_alpha, N_beta: 13, 6, 4
[Hartree-Fock] <S^2> of reference: 2.0038
  collinear roots: -5.882, 0.000, 0.736 eV
  noncollinear roots: -5.882, 0.000, 0.736 eV
  zero mode, full / Tamm-Dancoff: 1.7e-07 / 0.0737 eV
  false rotation cost, collinear: 0.0000 eV
  E(singlet)-E(triplet), self-consistent: -6.983 eV
  largest imaginary part of any root: 0.0e+00 eV
[c=0.50] <S^2> of reference: 2.0014
  collinear roots: -7.600, 0.396, 1.459 eV
  noncollinear roots: -7.726, 0.000, 0.599 eV
  zero mode, full / Tamm-Dancoff: 2.0e-09 / 0.0298 eV
  false rotation cost, collinear: 0.7437 eV
  E(singlet)-E(triplet), self-consistent: -7.763 eV
  largest imaginary part of any root: 0.0e+00 eV
  two-pair gaps: 12.269, 5.322 eV
  coupling, Fock / kernel part: -0.1843 / -0.0892 eV
  coupling from energies, col / noncol: -0.1843 / -0.2734 eV
[c=0.25] <S^2> of reference: 2.0009
  collinear roots: -8.035, 0.988, 2.285 eV
  noncollinear roots: -8.262, 0.000, 0.579 eV
  zero mode, full / Tamm-Dancoff: 5.3e-09 / 0.0183 eV
  false rotation cost, collinear: 1.5660 eV
  E(singlet)-E(triplet), self-consistent: -7.777 eV
  largest imaginary part of any root: 0.0e+00 eV
[c=0.00] <S^2> of reference: 2.0006
  collinear roots: -8.548, 1.527, 3.048 eV
  noncollinear roots: -8.859, 0.000, 0.561 eV
  zero mode, full / Tamm-Dancoff: 2.2e-11 / 0.0102 eV
  false rotation cost, collinear: 2.3701 eV
  E(singlet)-E(triplet), self-consistent: -7.792 eV
  largest imaginary part of any root: 0.0e+00 eV
  two-pair gaps: 3.104, 1.527 eV
  coupling, Fock / kernel part: -0.0000 / -0.2953 eV
  coupling from energies, col / noncol: 0.0000 / -0.2953 eV
all assertions hold
```
